## What is the wall angle when directional cycles alternate with HF vapour steps?

I am modelling a long slot contact in thick SiO₂ under an inert mask. Each cycle is an HF vapour step that removes an assumed $i$ = 0.4 nm from all exposed oxide, followed by a directional step that removes an assumed $v$ = 0.6 nm vertically, wherever the mask casts no shadow. Starting from flat oxide, what are the undercut and wall angle after $N$ = 50 cycles?

---

**Answer**

Measure depth $z$ and lateral distance $u$ under the mask from the mask's lower edge, and wall angles from the vertical. The floor ends at depth $D=N(i+v)$.

### A tempting attempt, which is wrong

1. Counting cycles continuously, the floor passes depth $z$ after $z/(i+v)$ cycles.
2. The wall at that depth then recedes horizontally by $i$ per cycle, so $u_w=i\,[N-z/(i+v)]$.
3. The wall is therefore straight, with undercut $Ni$ at the mask and

$$\tan\alpha_w=\frac{i}{i+v}\qquad\text{(wrong)}.$$

### The symptom

The HF steps alone clear all oxide within $Ni$ of the mask edge. Yet this wall passes the edge at a perpendicular distance $Ni\cos\alpha_w<Ni$, leaving oxide that must be gone. For $v=0$ it gives a flat chamfer where isotropic etching makes a quarter circle.

### The faulty line

Line 2 is at fault. Isotropic etching moves a surface by $i$ **along its normal**. At fixed depth, a wall tilted by $\alpha$ therefore shifts by $i/\cos\alpha$.

### The mended derivation

After cycle $k$, with $k=0,\dots,N$, the floor's corner lies at $u=0$, $z=k(i+v)$. The remaining HF steps grow it into a disc of radius $(N-k)i$; the directional steps remove nothing under the mask.

Along the unit vector $(\cos\alpha,\sin\alpha)$ in the $(u,z)$ plane, disc $k$ reaches as far as

$$u\cos\alpha+z\sin\alpha=k(i+v)\sin\alpha+(N-k)i.$$

Shallower points opened by the same directional step grow discs of equal radius and reach less far. The discs share a tangent when $k$ drops out, which requires

$$\boxed{\sin\alpha=\frac{i}{i+v}}$$

The tangent is $u\cos\alpha+z\sin\alpha=Ni$, and it touches disc $0$ at depth $Ni\sin\alpha$. The profile is thus

$$u(z)=\begin{cases}\sqrt{(Ni)^2-z^2}, & 0\le z\le Ni\sin\alpha,\\ (D-z)\tan\alpha, & Ni\sin\alpha\le z\le D.\end{cases}$$

The undercut at the mask is $Ni$. The wall begins as a circular arc; the straight part is the envelope of the scallops left by the individual cycles.

### The size of the error

Both treatments give this model an undercut of 20 nm and a depth of 50 nm, so checking those would not expose the slip.

The correct angle is **23.6°**, with the arc ending at depth 8 nm. The wrong angle is 21.8°, too small by 1.8°.

Along the straight part, the lateral error $u-u_w=(D-z)(\tan\alpha-\tan\alpha_w)$ shrinks with depth. It peaks on the arc, where the arc is parallel to the wrong wall, at $z=Ni\sin\alpha_w$ = 7.43 nm:

$$(u-u_w)_{\max}=Ni\left(\frac{1}{\cos\alpha_w}-1\right).$$

This is 1.54 nm per side, so the slip underestimates the model contact's width at that depth by 3.08 nm.